# Does the "ideal gate" assumption matter for screening in a thick high-k capacitor?

**Question.** I describe the metal gate of a MOS structure as a perfect conductor at distance $t$ from the inversion layer. For charges at the oxide interface this gives

$$V(q)=\frac{e^2}{q\,[\varepsilon_s+\varepsilon_{ox}\coth(qt)]},$$

which tends to $e^2/C_{ox}$ as $q\to0$. The surface-optical (SO) phonon obeys $\varepsilon_s+\varepsilon_{ox}(\omega)\coth(qt)=0$, so its frequency tends to $\omega_{LO}$ in the same limit. Where exactly does the perfect conductor enter, and what changes first if the field penetrates the metal a little? My test capacitor has 10 nm of HfO$_2$, and I care about scattering in the channel.

---

**Answer.** The perfect conductor enters through one boundary condition, $\phi=0$ at the gate surface. Dropping it acts on static charges, at long wavelengths, like an oxide thickened by $\Delta=\varepsilon_{ox}\lambda/\varepsilon_m$, where $\lambda$ is the screening length in the metal and $\varepsilon_m$ its background permittivity. The long-wavelength phonon coupling does not change at all. In a model of your capacitor, with the assumed parameters given below, $V(q\to0)$ rises by 10.0 %, but the scattering rate from interface charges rises by less than one percent.

## Model and conventions

The semiconductor fills $z>0$, the oxide $-t<z<0$, and the gate $z<-t$. All $\varepsilon$ are absolute permittivities in SI units, and $\varepsilon_{ox}$ without an argument is the static value. The channel is a thin sheet at $z=0$, where the interface charges also lie. $V(q)$ is the two-dimensional Fourier transform of the interaction energy of two like elementary charges in that plane, without screening by the channel carriers.

## Where the assumption enters

Put a charge density $\sigma e^{i\mathbf q\cdot\mathbf r}$ at $z=0$. The potential decays as $e^{-qz}$ in the semiconductor. In the oxide it is a combination of $\cosh(qz)$ and $\sinh(qz)$, and the gate fixes their ratio.

With $\phi(-t)=0$ the oxide potential is proportional to $\sinh[q(z+t)]$. Its logarithmic derivative at $z=0$ is $q\coth(qt)$, and Gauss's law at the interface then gives your $V(q)$. Both of your formulas therefore rest on the same boundary condition.

## The first correction

Now let the gate screen linearly, in the Thomas–Fermi form:

$$\nabla^2\phi=\frac{\phi}{\lambda^2}\quad\Rightarrow\quad \phi\propto e^{\kappa(z+t)},\qquad \kappa=\sqrt{q^2+\lambda^{-2}} .$$

At $z=-t$, both $\phi$ and $\varepsilon\,\partial_z\phi$ are continuous. Define

$$\delta=\frac{\varepsilon_{ox}\,q}{\varepsilon_m\,\kappa},\qquad T=\tanh(qt).$$

Matching at both interfaces replaces the hyperbolic cotangent by

$$\coth(qt)\;\longrightarrow\;\frac{1+\delta T}{T+\delta}
=\coth(qt)-\frac{\delta\,(1-T^2)}{T\,(T+\delta)} .$$

The ideal gate is the limit $\delta\to0$. To first order in $\delta$,

$$\coth(qt)\;\longrightarrow\;\coth(qt)-\frac{\delta}{\sinh^2(qt)} ,$$

and, with $r=\varepsilon_s/\varepsilon_{ox}$, the interaction grows by

$$\frac{\delta V}{V}=\frac{\delta}{\sinh^2(qt)\,[\,r+\coth(qt)\,]} .$$

The expansion requires $\delta\ll T$. For static charges the full change of the hyperbolic cotangent is $T/(T+\delta)$ times the first-order one, so the first-order term overstates that change.

As $q\to0$, $T\to qt$ and $\delta\to q\Delta$. The full expression then gives

$$V(q\to0)=e^2\left(\frac{t}{\varepsilon_{ox}}+\frac{\lambda}{\varepsilon_m}\right)=\frac{e^2\,(t+\Delta)}{\varepsilon_{ox}},\qquad \Delta=\frac{\varepsilon_{ox}}{\varepsilon_m}\lambda .$$

This is a series connection of two capacitors. The added term $e^2\lambda/\varepsilon_m$ does not depend on the oxide thickness, so its relative weight $\Delta/t$ falls as the film gets thicker.

## Why the phonon behaves differently

For the phonon, $\varepsilon_{ox}$ becomes $\varepsilon_{ox}(\omega)$, also inside $\delta$. I take $\varepsilon_s$ as constant and let the gate respond at the phonon frequency as it does statically. The ideal root is

$$\varepsilon_{ox}(\omega)=-\varepsilon_s\tanh(qt).$$

Inserting this root plus a small change $\eta$ into the corrected condition gives

$$\eta=\frac{\varepsilon_s^2}{\varepsilon_m}\,\frac{q}{\kappa}\,\frac{\tanh(qt)}{\cosh^2(qt)} .$$

This follows the root that joins the ideal one as $\lambda\to0$, and it requires $\varepsilon_s q/\kappa\ll\varepsilon_m$. As $q\to0$ the ideal root vanishes like $q$, but $\eta$ vanishes like $q^2$. The mode still tends to $\omega_{LO}$, with the same leading slope in $\varepsilon_{ox}(\omega)$.

To turn $\eta$ into a frequency, use one undamped oscillator:

$$\varepsilon_{ox}(\omega)=\varepsilon_\infty\,\frac{\omega_{LO}^2-\omega^2}{\omega_{TO}^2-\omega^2},\qquad
\frac{\omega_{LO}^2}{\omega_{TO}^2}=\frac{\varepsilon_{ox}}{\varepsilon_\infty}.$$

Solving for $\omega$ and differentiating gives

$$\omega^2=\frac{\varepsilon_\infty\omega_{LO}^2-\varepsilon\,\omega_{TO}^2}{\varepsilon_\infty-\varepsilon},\qquad
\delta\omega=\frac{\varepsilon_\infty(\omega_{LO}^2-\omega_{TO}^2)}{2\omega\,(\varepsilon_\infty-\varepsilon)^2}\,\eta ,$$

where $\varepsilon=-\varepsilon_s\tanh(qt)$. The shift is positive, towards $\omega_{LO}$.

The coupling strength follows from the lattice's share of the interaction. Let $P(q)$ be $V$ computed with $\varepsilon_\infty$ minus $V$ computed with the static $\varepsilon_{ox}$. It equals the sum of $2|M|^2/\hbar\omega$ over the phonon modes, where $M$ is the coupling matrix element. In the long-wavelength limit the gate term $e^2\lambda/\varepsilon_m$ cancels in the difference:

$$P(q\to0)=e^2t\left(\frac1{\varepsilon_\infty}-\frac1{\varepsilon_{ox}}\right).$$

The potential of the mode stays finite at fixed $t$. Its field in the channel carries an extra factor $q$, so the field vanishes as $q\to0$, with or without penetration into the gate.

## Size in your capacitor

I have put no HfO$_2$ data into this. The numbers describe a model stack with your thickness and these assumed parameters:

| Assumed parameter | Value |
|---|---|
| Gate screening length $\lambda$ | 0.05 nm |
| Gate background $\varepsilon_m/\varepsilon_0$ | 1 |
| Static oxide $\varepsilon_{ox}/\varepsilon_0$ | 20 |
| High-frequency oxide $\varepsilon_\infty/\varepsilon_0$ | 5 |
| Semiconductor $\varepsilon_s/\varepsilon_0$ | 12 |
| Phonon energy $\hbar\omega_{TO}$ | 20 meV |

Here $\varepsilon_0$ is the vacuum permittivity. The oscillator relation gives $\hbar\omega_{LO}$ = 40.0 meV, and the equivalent extra oxide is $\Delta$ = 1.00 nm. The first-order formulas then give:

| $qt$ | $\delta V/V$ (%) | ideal $\hbar\omega_{SO}$ (meV) | shift $\hbar\,\delta\omega$ (meV) |
|---|---|---|---|
| 1/10 | 9.37 | 37.0 | 0.0150 |
| 1 | 3.78 | 28.7 | 0.120 |
| 3 | 0.186 | 27.5 | 0.00807 |

The static correction falls steadily down the table. The phonon shift is largest in the middle row, and in every row it is below one percent of the phonon energy.

## What reaches the mobility

The channel electrons do not sample just one $q$. Take randomly placed interface charges, elastic scattering in the Born approximation, and a circular Fermi line of radius $k_F$ at zero temperature. With $q=2k_F\sin(\theta/2)$,

$$\frac1\tau\propto\int_0^\pi V(q)^2(1-\cos\theta)\,d\theta\;\propto\;\int_0^\pi [\,qV(q)\,]^2\,d\theta ,$$

because $1-\cos\theta=q^2/2k_F^2$.

Take as the gate-free reference a stack in which oxide fills all of $z<0$; there $qV$ is constant. An ideal gate reduces it at small angles, $\theta\lesssim1/(k_Ft)$. For $k_Ft\gg1$ one may set $q\approx k_F\theta$ there, which gives

$$\frac{1/\tau}{1/\tau_{\text{no gate}}}\approx1-\frac{S(r)}{\pi k_Ft},\qquad
S(r)=\int_0^\infty\left[1-\frac{(1+r)^2\tanh^2x}{(1+r\tanh x)^2}\right]dx .$$

The substitution $T=\tanh x$ and partial fractions give, for $r\neq1$,

$$S(r)=\frac1{1+r}+2r\left[\frac1{1-r^2}-\frac{\ln\frac{2}{1+r}}{(1-r)^2}\right].$$

At these small angles the real gate acts as an ideal one at distance $t+\Delta$, provided $\delta\ll1$ there. To first order in $\Delta/t$, the rate therefore rises by

$$\frac{\delta(1/\tau)}{1/\tau_{\text{no gate}}}\approx\frac{S(r)}{\pi k_Ft}\,\frac{\Delta}{t}.$$

The first factor is the whole benefit of the gate, and the second is the fraction of it lost to field penetration.

Assume a sheet density of 5 × 10¹² cm$^{-2}$ and 2 equivalent valleys with spin degeneracy 2. Then $k_F=\sqrt{2\pi n/g_v}$ = 0.396 nm$^{-1}$ and $k_Ft$ = 3.96. Integrating over all angles, with the full matching formula for the penetrable gate, gives:

- **Ideal gate:** the rate is 6.67 % below the gate-free value.
- **Penetrable gate:** the rate is 6.06 % below the gate-free value.
- **Difference:** 0.62 percentage points; the first-order formula gives 0.66.

Relative to the ideal-gate result, the scattering rate rises by 0.66 %. For this model stack at this sheet density, you can keep the ideal gate when you compute interface-charge scattering to within one percent. If you need the long-wavelength interaction itself, replace $t/\varepsilon_{ox}$ by $t/\varepsilon_{ox}+\lambda/\varepsilon_m$.